\section*{Tree amplitudes for one electron line: summing photon orderings and polarizations, part 1}

(Sections cited here and not found follow in the second part.)

\section{Three photons on one electron line}

An electron enters with four-momentum $p$ and spinor $u$, and three photons with momenta $k_1,k_2,k_3$ and polarizations $\epsilon_1,\epsilon_2,\epsilon_3$ attach to its line. Write $E_i$ for the $4\times4$ vertex matrix of photon $i$ and $G_{i}$, $G_{ij}$ for the propagator matrices at momenta $p+k_i$ and $p+k_i+k_j$. There is one tree diagram for each order of attachment, and the six diagrams add up to the spinor
\begin{align}
K={}&E_3G_{12}E_2G_1E_1u+E_3G_{12}E_1G_2E_2u \nonumber\\
 +{}&E_2G_{13}E_3G_1E_1u+E_2G_{13}E_1G_3E_3u \nonumber\\
 +{}&E_1G_{23}E_3G_2E_2u+E_1G_{23}E_2G_3E_3u .
\label{six}
\end{align}
Evaluated term by term from the right, each diagram takes three vertex multiplications and two propagator multiplications of a spinor, 18 and 12 in all. In the first line both terms end in the same matrix $E_3G_{12}$, because the momentum after absorbing photons 1 and 2 is $p+k_1+k_2$ whichever came first. The distributive law lets the two spinors be added before $E_3G_{12}$ acts. With $J(i)=G_iE_iu$ and $J(ij)=G_{ij}\,[E_jJ(i)+E_iJ(j)]$, Eq.~\eqref{six} becomes
\begin{equation}
K=E_3J(12)+E_2J(13)+E_1J(23).
\end{equation}
The three $J(i)$ cost three vertices, the three $J(ij)$ six, and the last line three: 12 vertices and 6 propagators. Nothing was approximated.

A program that evaluates multiphoton amplitudes must choose how to perform this sum. The option has three values, named here after the functions of the numerical check below: \texttt{diagrams} (every ordering separately), \texttt{prefix\_tree} (orderings share their common beginning) and \texttt{recursion} (the Berends--Giele recursion over subsets). A second option, the treatment of photon polarizations, has the values \texttt{repeat}, \texttt{dressed} and \texttt{random}.

\section{Units, conventions and the amplitude}

Rydberg atomic units are used: $\hbar=1$, $m=1/2$, $e^2=2$ (Gaussian), energies in Ry and lengths in $a_0$. From $\alpha=e^2/\hbar c$ follows $c=2/\alpha=274.071998$, and the rest energy is $M=mc^2=c^2/2=37557.7301$~Ry. Every four-momentum is written as an energy, $p=(E,c\mathbf p)$, so the mass shell is $p^2=M^2$ and a photon has $k=\omega(1,\hat{\mathbf n})$.

The coupling constant follows from the size of the interaction energy. A photon mode of energy $\omega$ in a volume $V$ has Gaussian vector-potential amplitude $\sqrt{4\pi\hbar^2c^2/(2\omega V)}$, and the interaction energy is the charge times this amplitude. Measuring lengths in $\hbar c/\mathrm{Ry}$, the unit conjugate to momenta written as energies, means $V=(\hbar c)^3\tilde V$, and the squared interaction energy becomes $(4\pi e^2/\hbar c)/(2\omega\tilde V)$. The dimensionless coupling of the electron is therefore
\begin{equation}
q=-\sqrt{4\pi e^2/\hbar c}=-\sqrt{8\pi/c}=-0.3028221,\qquad q^2=4\pi\alpha=0.0917012 .
\end{equation}
Putting $e^2=2$ itself at the vertex is a unit error. A cross section computed from these momenta comes out in Ry$^{-2}$ and is converted to $a_0^2$ by the factor $(\hbar c)^2=c^2$.

The metric is $(+,-,-,-)$ and $\slashed a=\gamma^\mu a_\mu$, with $\slashed a\slashed b+\slashed b\slashed a=2a\cdot b$. In the Dirac representation
\begin{equation}
\slashed a=\begin{pmatrix}a^0&-\boldsymbol\sigma\cdot\mathbf a\\ \boldsymbol\sigma\cdot\mathbf a&-a^0\end{pmatrix},\qquad
u(p)=\frac{\slashed p+M}{\sqrt{E+M}}\begin{pmatrix}\xi\\0\end{pmatrix},\qquad \xi^\dagger\xi=1,
\label{rep}
\end{equation}
and $(\slashed p-M)u=0$ because $(\slashed p-M)(\slashed p+M)=p^2-M^2=0$. The spin sum is needed later. With $\bar u=u^\dagger\gamma^0$ and the projector $(1+\gamma^0)/2$ on the upper components, $\sum u\bar u=(\slashed p+M)\frac12(1+\gamma^0)(\slashed p+M)/(E+M)$. On shell $(\slashed p+M)^2=2M(\slashed p+M)$, and $(\slashed p+M)\gamma^0(\slashed p+M)=[2E-\gamma^0(\slashed p-M)](\slashed p+M)=2E(\slashed p+M)$, so $\sum u\bar u=\slashed p+M$.

All photons are counted as incoming: an emitted photon of physical momentum $k$ and polarization $\epsilon$ enters with $-k$ and $\epsilon^*$. For a subset $S$ of $N=\{1,\dots,n\}$ define
\begin{equation}
P_S=p+\sum_{i\in S}k_i,\qquad D_S=P_S^2-M^2,\qquad G_S=\frac{\slashed P_S+M}{D_S}=(\slashed P_S-M)^{-1}.
\end{equation}
The Feynman rules assign $-iq\slashed\epsilon_i$ to a vertex and $iG_S$ to an internal electron line. Photons carry no charge and do not couple to each other, so the tree diagrams with one open electron line and $n$ external photons are exactly the $n!$ orderings $\sigma$, each with $n$ vertices and $n-1$ propagators and all with the same sign, since exchanging photons exchanges bosons. The common phase is $(-iq)^n i^{\,n-1}=q^n(-i)(-i\cdot i)^{n-1}=-iq^n$. Setting the sum equal to $i\mathcal M$ gives
\begin{align}
\mathcal M&=-q^n\,\bar u(p')\,K(N),\qquad p'=P_N, \label{amp}\\
K(S)&=\sum_{\sigma}\slashed\epsilon_{\sigma_s}G_{\{\sigma_1\dots\sigma_{s-1}\}}\cdots \slashed\epsilon_{\sigma_2}G_{\{\sigma_1\}}\slashed\epsilon_{\sigma_1}u ,
\label{Kdef}
\end{align}
where $\sigma$ runs over the orderings of the $s=|S|$ elements of $S$. The two spinors carry Ry$^{1/2}$ each and every propagator Ry$^{-1}$, so $\mathcal M$ has the unit Ry$^{2-n}$.

Equation~\eqref{Kdef} requires $D_S\neq0$ for every nonempty proper subset. With one absorbed photon $k_1$ and all others emitted with nonzero energy this always holds. If $S$ contains photon 1, then $P_S=p'+\kappa$, where $\kappa$ is the sum of the physical momenta still to be emitted, and $D_S=2p'\cdot\kappa+\kappa^2>0$. If $S$ does not contain it, $P_S=p-\kappa'$. On the positive mass shell, $p=P_S+\kappa'$ would give $p^2>M^2$. On the negative shell, $P_S=-r$ with $r^2=M^2$ and $r^0>0$ would give $k_1=p'+r+\kappa$, whose square is positive, whereas $k_1^2=0$. With at least two absorbed and at least two emitted photons an intermediate electron can be real (two successive Compton scatterings); then some $D_S$ vanishes inside phase space, and the amplitude has a pole under every setting of the option.

\section{The recursion}

Define the off-shell current $J(S)=G_SK(S)$ for nonempty $S$ and $J(\emptyset)=u$. The claim is
\begin{equation}
K(S)=\sum_{i\in S}\slashed\epsilon_i\,J(S\setminus i),\qquad J(S)=G_S\,K(S).
\label{rec}
\end{equation}
For $s=1$ both Eq.~\eqref{Kdef} and Eq.~\eqref{rec} read $K(\{i\})=\slashed\epsilon_iu$. For $s>1$, sort the orderings in Eq.~\eqref{Kdef} by their last element $\sigma_s=i$. For fixed $i$ the elements $\sigma_1,\dots,\sigma_{s-1}$ run over all orderings $\tau$ of $S\setminus i$, and the propagator next to the last vertex is $G_{S\setminus i}$ for every one of them, because a sum of momenta does not depend on the order of its terms. It comes out of the inner sum:
\begin{equation}
K(S)=\sum_{i\in S}\slashed\epsilon_i\,G_{S\setminus i}\sum_{\tau}\slashed\epsilon_{\tau_{s-1}}\cdots G_{\{\tau_1\}}\slashed\epsilon_{\tau_1}u
=\sum_{i\in S}\slashed\epsilon_i\,G_{S\setminus i}K(S\setminus i),
\end{equation}
which is Eq.~\eqref{rec}. Starting from $u$, the recursion therefore reproduces $K(S)$ on sets of size $1,2,\dots,n$ in turn. The proof used no property of $\epsilon_i$, $k_i$ or $u$, so it holds for complex, non-transverse or off-shell input. The subsets are the corners of an $n$-dimensional cube, an ordering is a path from $\emptyset$ to $N$ that adds one photon per step, and the recursion visits each edge once instead of each path.

The last propagator must be left off: $D_N=p'^2-M^2=0$, so $J(N)$ does not exist for a physical final electron, and Eq.~\eqref{amp} uses $K(N)$. Applying $G_N$ by oversight divides by a rounding error.

The currents have a direct meaning. Let $A(x)=\sum_i\eta_i\epsilon_ie^{-ik_i\cdot x}$, with $x$ in units of $\hbar c/\mathrm{Ry}$ and commuting bookkeeping symbols obeying $\eta_i^2=0$, which keep each photon to first order. Insert $\psi=\sum_Sq^{|S|}\eta_S\,J(S)e^{-iP_S\cdot x}$, with $\eta_S=\prod_{i\in S}\eta_i$, into $(i\slashed\partial-q\slashed A-M)\psi=0$. The derivative term gives $q^{|S|}(\slashed P_S-M)J(S)$ as coefficient of $\eta_Se^{-iP_S\cdot x}$. The product $q\slashed A\psi$ reaches the same monomial from $\eta_i\eta_{S\setminus i}$ for each $i\in S$. Hence
\begin{equation}
(\slashed P_S-M)J(S)=\sum_{i\in S}\slashed\epsilon_iJ(S\setminus i)=K(S).
\label{dirac}
\end{equation}
$J(S)$ is the part of the electron wave that has interacted once with each photon of $S$.

\section{Operation count}

The unit of cost is one multiplication of a spinor by a $4\times4$ matrix, whose price does not depend on $n$.

\texttt{diagrams} needs $n\cdot n!$ vertices and $(n-1)\,n!$ propagators.

\texttt{prefix\_tree} computes each ordered beginning $(\sigma_1,\dots,\sigma_k)$ once. There are $n!/(n-k)!$ of length $k$, each costing one vertex, so with $j=n-k$
\begin{equation}
\sum_{k=1}^n\frac{n!}{(n-k)!}=n!\sum_{j=0}^{n-1}\frac1{j!}=n!\sum_{j=0}^{n}\frac1{j!}-1 .
\end{equation}
The integer $n!\sum_{j\le n}1/j!$ differs from $e\,n!$ by $\frac1{n+1}+\frac1{(n+1)(n+2)}+\dots$, which is positive and smaller than $\sum_{m\ge1}(n+1)^{-m}=1/n\le1$. The count is therefore $\lfloor e\,n!\rfloor-1$. Caching beginnings removes a factor $n/e$ and leaves the factorial, because $(1,2)$ and $(2,1)$ are still carried forward separately.

\texttt{recursion} spends $k$ vertices on each of the $\binom nk$ subsets of size $k$. Since $k\binom nk=n\binom{n-1}{k-1}$,
\begin{equation}
\sum_{k=1}^nk\binom nk=n\sum_{j=0}^{n-1}\binom{n-1}{j}=n\,2^{n-1},
\end{equation}
and one propagator on each nonempty proper subset, $2^n-2$ in all. The $2^n-1$ momentum additions are of lower order. The gain in vertices over \texttt{diagrams} is $n!/2^{n-1}$. Vertex counts are
\begin{center}
\begin{tabular}{rrrr}
$n$&\texttt{diagrams}&\texttt{prefix\_tree}&\texttt{recursion}\\
2&4&4&4\\
3&18&15&12\\
4&96&64&32\\
5&600&325&80\\
7&35280&13699&448\\
10&$3.629\times10^{7}$&$9.864\times10^{6}$&5120\\
12&$5.748\times10^{9}$&$1.302\times10^{9}$&24576\\
20&$4.866\times10^{19}$&$6.613\times10^{18}$&10485760
\end{tabular}
\end{center}
Up to $n=7$ all entries were counted during execution, as were the recursion entries for $n=10$ and $12$; the rest are the formulas. The cost is still exponential, and it is the cost for one fixed assignment of momenta and polarizations.

A subset is stored as an integer whose bit $i$ marks photon $i$. Clearing a bit lowers the integer, so a loop over $S=1,2,\dots,2^n-1$ finds every $J(S\setminus i)$ already computed. This keeps $2^n$ spinors in memory. Only sizes $k-1$ and $k$ are needed together, so a loop ordered by size holds at most $\binom nk+\binom n{k-1}=\binom{n+1}k$ spinors.

\section{Exact properties that test an implementation}

The cost of the diagram sum grows factorially, from $3.629\times10^7$ vertices at $n=10$ to $5.748\times10^9$ at $n=12$, so it is an expensive reference at large $n$. Two cheaper identities can serve instead, but they should be used together. The Ward identity for one photon tests the insertion of that photon at every place along the line; it still holds if an ordering of the other photons is consistently left out. The collinear formula is sensitive to such an omission.

\subsection{Ward identity}

Set $\epsilon_j=k_j$ for one photon. Then for every $S$ containing $j$,
\begin{equation}
K(S)=(\slashed P_S-M)\,J(S\setminus j),
\label{ward}
\end{equation}
and, where $D_S\ne0$, multiplying by $G_S$ gives $J(S)=J(S\setminus j)$. For $S=\{j\}$, $K=\slashed k_ju=(\slashed p+\slashed k_j-M)u$ because $(\slashed p-M)u=0$. For larger $S$ separate the term $i=j$ in Eq.~\eqref{rec} and apply the induction hypothesis $J(S\setminus i)=J(S\setminus\{i,j\})$ to the others:
\begin{align}
K(S)&=\slashed k_jJ(S\setminus j)+\sum_{i\in S\setminus j}\slashed\epsilon_iJ(S\setminus\{i,j\}) \nonumber\\
&=\slashed k_jJ(S\setminus j)+K(S\setminus j) \nonumber\\
&=\big[\slashed k_j+\slashed P_{S\setminus j}-M\big]J(S\setminus j),
\end{align}
where the second line is Eq.~\eqref{rec} for $S\setminus j$ and the third is Eq.~\eqref{dirac}. For $S=N$, $\bar u(p')(\slashed p'-M)=0$ makes $\mathcal M$ vanish, so $\mathcal M$ is unchanged by $\epsilon_j\to\epsilon_j+\beta k_j$. The currents do change, by $\beta J(S\setminus j)$, and so do single diagrams; neither is an observable. The spinor form \eqref{ward} is the better test because it compares two nonzero quantities. It holds to a relative $3.2\times10^{-16}$ at $n=10$.

\subsection{Collinear photons}

Let $k_i=\lambda_i\ell$ with $\ell^2=0$ and $\epsilon_i\cdot\ell=0$, and put $\nu=p\cdot\ell$, $\lambda_S=\sum_{i\in S}\lambda_i\neq0$. Then $D_S=2\nu\lambda_S$, $\slashed\ell\slashed\ell=0$ and $\slashed\ell\slashed\epsilon_i=-\slashed\epsilon_i\slashed\ell$. Define
\begin{equation}
a_i=\frac{p\cdot\epsilon_i}{\nu\lambda_i},\qquad b_{ij}=-\frac{\epsilon_i\cdot\epsilon_j}{\nu(\lambda_i+\lambda_j)},
\end{equation}
and let $H(S)$ be the sum, over all partitions of $S$ into single elements and pairs, of the product of $a_i$ for singles and $b_{ij}$ for pairs, with $H(\emptyset)=1$. The claim is
\begin{equation}
J(S)=\Big[H(S)+\frac{\slashed\ell\,B(S)}{2\nu}\Big]u,\qquad B(S)=\sum_{i\in S}\slashed\epsilon_iH(S\setminus i).
\label{volkov}
\end{equation}
Since $\slashed P_S-M$ is invertible, it suffices to verify Eq.~\eqref{dirac}. Moving $\slashed p$ to the right twice,
\begin{equation}
\slashed p\,\slashed\ell\slashed\epsilon\,u=(2\nu-\slashed\ell\slashed p)\slashed\epsilon u=2\nu\slashed\epsilon u-\slashed\ell(2p\cdot\epsilon-\slashed\epsilon\slashed p)u
=(2\nu\slashed\epsilon-2p\cdot\epsilon\,\slashed\ell+M\slashed\ell\slashed\epsilon)u,
\end{equation}
so $(\slashed p-M)\slashed\ell\slashed\epsilon u=(2\nu\slashed\epsilon-2p\cdot\epsilon\,\slashed\ell)u$. With $\slashed P_S-M=(\slashed p-M)+\lambda_S\slashed\ell$, the terms $(\slashed p-M)Hu$ and $\slashed\ell\slashed\ell B$ vanish and the left side of Eq.~\eqref{dirac} is
\begin{equation}
\Big[\lambda_SH(S)\slashed\ell+B(S)-\slashed\ell\sum_i\frac{p\cdot\epsilon_i}{\nu}H(S\setminus i)\Big]u .
\end{equation}
On the right side, $\slashed\epsilon_i\slashed\ell\slashed\epsilon_j+\slashed\epsilon_j\slashed\ell\slashed\epsilon_i=-2\epsilon_i\cdot\epsilon_j\,\slashed\ell$ combines the two orders of each pair:
\begin{equation}
\Big[B(S)-\slashed\ell\sum_{i<j}\frac{\epsilon_i\cdot\epsilon_j}{\nu}H(S\setminus\{i,j\})\Big]u .
\end{equation}
The two agree if
\begin{equation}
\lambda_SH(S)=\sum_i\lambda_ia_iH(S\setminus i)+\sum_{i<j}(\lambda_i+\lambda_j)b_{ij}H(S\setminus\{i,j\}).
\end{equation}
This holds because in each partition $\lambda_S$ is the sum of the $\lambda$ of its blocks; collecting the terms that belong to a given block leaves that block's $\lambda$ and weight times the sum over partitions of the rest. Equation~\eqref{volkov} is the multilinear part of the Volkov solution for an electron in a plane wave. It matches the recursion to $4.2\times10^{-15}$ at $n=12$. Now let all $\lambda_i$ shrink together, with every $p\cdot\epsilon_i\neq0$. A product $a_ia_j$ grows as $1/\lambda^2$ but $b_{ij}$ only as $1/\lambda$, and the spin term also lacks one factor $1/\lambda$. For such soft photons $J(S)\to\prod_ia_i\,u$: the $n!$ orderings collapse to independent classical emission factors. For an electron at rest and polarizations without a time component all $a_i$ vanish, and the pair and spin terms are then all that remains.

The recursion over subsets reproduces the sum over all $n!$ orderings exactly with $n2^{n-1}$ vertex multiplications, and the Ward identity and the collinear formula provide tests of an implementation. What remains is to test the coupling and units with Compton scattering, treat the polarization sums, work through double Compton scattering, and choose the settings.
